# LO-phonon absorption at zero energy: bulk versus an ideal electron layer: test program

```python
"""Zero-energy LO-phonon absorption by the Frohlich interaction.

Result under test: rate = 2*alpha*omega*N in bulk and pi*alpha*omega*N in
an ideal zero-thickness electron layer coupled to the same bulk phonons.
alpha: Frohlich constant; omega: phonon angular frequency; N: phonon
occupation; q0 = sqrt(2*m*omega/hbar): wavevector of the final electron.
Assumed: parabolic isotropic mass m, no screening, empty final states,
dispersionless phonons and first-order perturbation theory.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ellipk

hbar, e, eps0, kB = const.hbar, const.e, const.epsilon_0, const.k
pi = np.pi

# Rough round inputs in the regime of a III-V quantum well
mass_ratio, phonon_eV = 0.07, 0.036
eps_inf, eps_s, temperature = 11.0, 13.0, 300.0
width, gap_eV, sheet_density = 10e-9, 1.4, 1e15   # m, eV, m^-2
m = mass_ratio * const.m_e
omega = phonon_eV * e / hbar
kappa = 1 / eps_inf - 1 / eps_s
alpha = e**2 * kappa * np.sqrt(m / (2 * hbar * omega)) / (4 * pi * eps0 * hbar)
q0 = np.sqrt(2 * m * omega / hbar)
kT_eV = kB * temperature / e
N = 1 / np.expm1(phonon_eV / kT_eV)
bulk_rate = 2 * alpha * omega * N
layer_rate = pi * alpha * omega * N

# Coupling: phonon-mediated energy of two static charges, by diagonalization
volume, q_test, separation = 1e-24, 0.8 * q0, 3e-9
M_eV = np.sqrt(4 * pi * alpha / (q0 * volume * q_test**2)) * phonon_eV
levels = 45
lower = np.diag(np.sqrt(np.arange(1, levels)), 1)


def mode_ground_energy(charge_wave):
    """Ground energy in eV of one mode coupled to a static charge density."""
    linear = M_eV * charge_wave * lower
    H = phonon_eV * np.diag(np.arange(levels)) + linear + linear.conj().T
    return np.linalg.eigvalsh(H)[0]


pair_wave = 1 + np.exp(1j * q_test * separation)
pair_energy = mode_ground_energy(pair_wave) - 2 * mode_ground_energy(1.0)
coulomb_change = (-e * kappa / (eps0 * volume * q_test**2)
                  * np.cos(q_test * separation))
assert np.isclose(pair_energy, coulomb_change, rtol=1e-7)

# Rates from time growth of the first-order transition probability.
# The growth coefficient is linear in the coupling; the long times are used
# only to extract it, not as a claim that the probability stays small.
dq = 1e-4
s = (np.arange(60000) + 0.5) * dq              # wavevector / q0
coupling = e**2 * hbar * omega * kappa / (2 * eps0)
bulk_weight = 4 * pi * s**2 / (2 * pi)**3 * coupling / s**2 * q0
n_angle = 400
angles = -pi / 2 + (np.arange(n_angle) + 0.5) * pi / n_angle
qz_integral = np.zeros_like(s)                # map q_z/q0 = tan(angle)
for angle in angles:
    qz_integral += (pi / n_angle) / (s**2 * np.cos(angle)**2
                                     + np.sin(angle)**2)
layer_weight = 2 * pi * s / (2 * pi)**3 * coupling * qz_integral * q0


def probability(weight, time):
    detuning = omega * (s**2 - 1)
    response = time**2 * np.sinc(detuning * time / (2 * pi))**2
    return N / hbar**2 * np.sum(weight * response) * dq


t1, t2 = 100 / omega, 200 / omega
bulk_growth = (probability(bulk_weight, t2)
               - probability(bulk_weight, t1)) / (t2 - t1)
layer_growth = (probability(layer_weight, t2)
                - probability(layer_weight, t1)) / (t2 - t1)
# Finite observation time leaves oscillations of order 0.1 percent.
assert np.isclose(bulk_growth, bulk_rate, rtol=5e-3)
assert np.isclose(layer_growth, layer_rate, rtol=5e-3)

# Share of the layer rate from small perpendicular phonon wavevectors
inner = quad(lambda z: 1 / (1 + z * z), -1, 1)[0]
whole = quad(lambda z: 1 / (1 + z * z), -np.inf, np.inf)[0]
inner_share = inner / whole
assert np.isclose(inner_share, 0.5, rtol=1e-8)


# Initial energy above zero: closed factors against final-direction integrals
def bulk_energy_factor(x):
    return np.arcsinh(np.sqrt(x)) / np.sqrt(x)


def layer_energy_factor(x):
    return 2 / pi * ellipk(-x)


thermal_x = kT_eV / phonon_eV
for x in (1e-4, thermal_x, 3.0):
    k, kf = np.sqrt(x), np.sqrt(1 + x)
    bulk_direct = kf / 2 * quad(
        lambda c: 1 / (k*k + kf*kf - 2*k*kf*c), -1, 1)[0]
    layer_direct = quad(
        lambda a: 1 / np.sqrt(k*k + kf*kf - 2*k*kf*np.cos(a)), 0, pi)[0] / pi
    assert np.isclose(bulk_direct, bulk_energy_factor(x), rtol=1e-7)
    assert np.isclose(layer_direct, layer_energy_factor(x), rtol=1e-7)

# Finite width, lowest hard-wall state; u = q0 * width
nodes, weights = np.polynomial.legendre.leggauss(120)
nodes, weights = (nodes + 1) / 2, weights / 2


def wall_density(z):
    return 2 * np.sin(pi * z)**2


def width_factor(u):
    z, fraction = nodes[:, None], nodes[None, :]
    inside = wall_density(z * fraction) * np.exp(-u * z * (1 - fraction))
    return 2 * np.sum(weights * wall_density(nodes) * nodes
                      * (inside @ weights))


u = q0 * width
qz = np.linspace(-100, 100, 8001)               # q_z * width
form = np.exp(1j * np.outer(qz, nodes)) @ (weights * wall_density(nodes))
phonon_side = np.sum(np.abs(form)**2 * u / (pi * (u*u + qz*qz))) * (qz[1]-qz[0])
F = width_factor(u)
assert np.isclose(F, phonon_side, rtol=1e-5)
mean_distance = 1 / 3 - 5 / (4 * pi**2)
small_u = 1e-4
assert np.isclose((1 - width_factor(small_u)) / small_u,
                  mean_distance, rtol=1e-3)
equal_width = brentq(lambda L: width_factor(q0*L) - 2/pi, 1e-9, 40e-9)
subband_gap_eV = 3 * (hbar * pi / width)**2 / (2 * m) / e
assert subband_gap_eV > phonon_eV
assert 3 * (hbar * pi / equal_width)**2 / (2 * m) / e > phonon_eV


# Nonparabolicity and band mixing from a two-band Hamiltonian
def two_band(scaled_q):
    mixing = np.sqrt(gap_eV * phonon_eV) * scaled_q
    values, vectors = np.linalg.eigh([[0, mixing], [mixing, -gap_eV]])
    return values[1], vectors[0, 1]**2


s_final = brentq(lambda y: two_band(y)[0] - phonon_eV, 0.5, 2)
step = 1e-5
slope = (two_band(s_final + step)[0] - two_band(s_final - step)[0]) / (2*step)
band_factor = two_band(s_final)[1] * 2 * phonon_eV / slope
assert np.isclose(band_factor, np.sqrt(1 + phonon_eV / gap_eV), rtol=1e-6)

# Carriers in the layer: final-state blocking and static screening
states = m / (pi * hbar**2) * e                # m^-2 eV^-1, both spins
mu = kT_eV * np.log(np.expm1(sheet_density / (states * kT_eV)))


def density_at(mu_eV):
    return states * quad(lambda E: 1 / (1 + np.exp((E - mu_eV) / kT_eV)),
                         0, 40 * kT_eV, epsabs=1e-13, epsrel=1e-11)[0]


assert np.isclose(density_at(mu), sheet_density, rtol=1e-7)
compressibility = states / (1 + np.exp(-mu / kT_eV))
dmu = 1e-4
assert np.isclose((density_at(mu + dmu) - density_at(mu - dmu)) / (2*dmu),
                  compressibility, rtol=1e-4)
final_occupation = 1 / (1 + np.exp((phonon_eV - mu) / kT_eV))
q_screen = e * compressibility / (2 * eps0 * eps_inf)
screen_factor = 1 / (1 + q_screen / q0)**2

cold_temperature = 77.0
N_cold = 1 / np.expm1(phonon_eV * e / (kB * cold_temperature))

print(f"effective mass = {mass_ratio:.2f} electron masses")
print(f"phonon energy = {phonon_eV*1e3:.1f} meV")
print(f"high-frequency permittivity = {eps_inf:.1f} (relative)")
print(f"static permittivity = {eps_s:.1f} (relative)")
print(f"temperature = {temperature:.0f} K")
print(f"kappa = {kappa:.5f} (dimensionless)")
print(f"alpha = {alpha:.4f} (dimensionless)")
print(f"omega = {omega*1e-12:.2f} rad/ps")
print(f"phonon occupation N = {N:.4f} (dimensionless)")
print(f"q0 = {q0*1e-9:.4f} 1/nm")
print(f"bulk rate, formula = {bulk_rate*1e-12:.3f} 1/ps")
print(f"bulk rate, time growth = {bulk_growth*1e-12:.3f} 1/ps")
print(f"layer rate, formula = {layer_rate*1e-12:.3f} 1/ps")
print(f"layer rate, time growth = {layer_growth*1e-12:.3f} 1/ps")
print(f"layer/bulk ratio, time growth = {layer_growth/bulk_growth:.4f}")
print(f"layer/bulk ratio, formula = {layer_rate/bulk_rate:.4f}")
print(f"bulk mean time before absorption = {1e12/bulk_rate:.3f} ps")
print(f"layer mean time before absorption = {1e12/layer_rate:.3f} ps")
print(f"layer share from |q_z| < q0 = {inner_share:.3f}")
print(f"thermal energy kT = {kT_eV*1e3:.2f} meV")
print(f"kT / phonon energy = {thermal_x:.3f}")
print(f"bulk rate factor at E = kT: {bulk_energy_factor(thermal_x):.3f}")
print(f"layer rate factor at E = kT: {layer_energy_factor(thermal_x):.3f}")
print(f"well width (hard walls) = {width*1e9:.1f} nm")
print(f"q0 times well width = {u:.3f} (dimensionless)")
print(f"finite-width factor F = {F:.3f} (dimensionless)")
print(f"mean separation / width = {mean_distance:.4f}")
print(f"finite-width layer rate = {layer_rate*F*1e-12:.3f} 1/ps")
print(f"finite-width layer/bulk ratio = {layer_rate*F/bulk_rate:.3f}")
print(f"width for equal rates (hard walls) = {equal_width*1e9:.2f} nm")
print(f"first subband spacing (hard walls) = {subband_gap_eV*1e3:.1f} meV")
print(f"two-band gap = {gap_eV:.2f} eV")
print(f"two-band rate factor = {band_factor:.4f} (dimensionless)")
print(f"sheet density = {sheet_density*1e-4:.1e} cm^-2")
print(f"chemical potential from subband edge = {mu*1e3:.1f} meV")
print(f"final-state occupation = {final_occupation:.4f}")
print(f"static screening wavevector = {q_screen*1e-9:.4f} 1/nm")
print(f"static screening rate factor = {screen_factor:.3f}")
print(f"layer hbar*rate = {hbar*layer_rate/e*1e3:.2f} meV")
print(f"layer hbar*rate / phonon energy = {layer_rate/omega:.3f}")
print(f"cold temperature = {cold_temperature:.0f} K")
print(f"cold phonon occupation = {N_cold:.5f} (dimensionless)")
print(f"cold bulk rate = {2*alpha*omega*N_cold*1e-9:.1f} 1/ns")
print(f"cold layer rate = {pi*alpha*omega*N_cold*1e-9:.1f} 1/ns")
print("all assertions hold")
```

It prints:

```
effective mass = 0.07 electron masses
phonon energy = 36.0 meV
high-frequency permittivity = 11.0 (relative)
static permittivity = 13.0 (relative)
temperature = 300 K
kappa = 0.01399 (dimensionless)
alpha = 0.0719 (dimensionless)
omega = 54.69 rad/ps
phonon occupation N = 0.3306 (dimensionless)
q0 = 0.2572 1/nm
bulk rate, formula = 2.601 1/ps
bulk rate, time growth = 2.602 1/ps
layer rate, formula = 4.086 1/ps
layer rate, time growth = 4.087 1/ps
layer/bulk ratio, time growth = 1.5708
layer/bulk ratio, formula = 1.5708
bulk mean time before absorption = 0.384 ps
layer mean time before absorption = 0.245 ps
layer share from |q_z| < q0 = 0.500
thermal energy kT = 25.85 meV
kT / phonon energy = 0.718
bulk rate factor at E = kT: 0.908
layer rate factor at E = kT: 0.869
well width (hard walls) = 10.0 nm
q0 times well width = 2.572 (dimensionless)
finite-width factor F = 0.629 (dimensionless)
mean separation / width = 0.2067
finite-width layer rate = 2.568 1/ps
finite-width layer/bulk ratio = 0.987
width for equal rates (hard walls) = 9.69 nm
first subband spacing (hard walls) = 161.2 meV
two-band gap = 1.40 eV
two-band rate factor = 1.0128 (dimensionless)
sheet density = 1.0e+11 cm^-2
chemical potential from subband edge = -50.6 meV
final-state occupation = 0.0339
static screening wavevector = 0.0298 1/nm
static screening rate factor = 0.803
layer hbar*rate = 2.69 meV
layer hbar*rate / phonon energy = 0.075
cold temperature = 77 K
cold phonon occupation = 0.00442 (dimensionless)
cold bulk rate = 34.8 1/ns
cold layer rate = 54.7 1/ns
all assertions hold
```
